# Density difference of the two Rashba branches in an electron gas: verification in Python

```python
# Result under test: for a two-dimensional electron gas with Rashba coupling,
#   H = p^2/(2m) + (alpha/hbar)(sigma_x p_y - sigma_y p_x),  alpha > 0,
# with both spin branches occupied at zero temperature,
#   n_lower - n_upper = (q/pi) sqrt(2 pi n - q^2),   q = m alpha / hbar^2,
# where n is the total areal density. Validity: n > q^2/pi.
# Strong-coupling tests use atomic units; the device example uses nm and eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

pi = np.pi


def difference_formula(n, q):
    return q / pi * np.sqrt(2 * pi * n - q**2)


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


# ---------- Strong coupling, atomic units: count states of the matrix ----------
mass_au, alpha_au = 1.0, 0.7
q_au = mass_au * alpha_au


def branch_energies(kx, ky):
    """Eigenvalues (lower, upper) of the 2x2 Hamiltonian, by diagonalization."""
    kx, ky = np.broadcast_arrays(kx, ky)
    h = np.zeros(kx.shape + (2, 2), dtype=complex)
    kinetic = (kx**2 + ky**2) / (2 * mass_au)
    h[..., 0, 0] = kinetic
    h[..., 1, 1] = kinetic
    h[..., 0, 1] = alpha_au * (ky + 1j * kx)
    h[..., 1, 0] = alpha_au * (ky - 1j * kx)
    return np.linalg.eigvalsh(h)


rng = np.random.default_rng(3)
kx_test, ky_test = rng.uniform(-2, 2, (2, 50))
k_test = np.hypot(kx_test, ky_test)
levels = branch_energies(kx_test, ky_test)
for column, sign in ((0, -1), (1, 1)):
    expected = k_test**2 / (2 * mass_au) + sign * alpha_au * k_test
    assert np.allclose(levels[:, column], expected, atol=1e-12)

# One quadrant of a square momentum grid; the other three follow by symmetry.
points = 1000
dk = 2.0 / points
axis = (np.arange(points) + 0.5) * dk
grid_levels = branch_energies(axis[:, None], axis[None, :])


def counted_densities(fermi):
    counts = (grid_levels < fermi).sum(axis=(0, 1))
    return 4 * counts * dk**2 / (2 * pi)**2


fermi_au = 0.3
low_au, up_au = counted_densities(fermi_au)
n_au = low_au + up_au
assert up_au > 0
# Tolerances below allow for the finite momentum grid.
assert close(low_au - up_au, difference_formula(n_au, q_au), 2e-3)
assert close((pi * n_au - q_au**2) / mass_au, fermi_au, 5e-3)
assert close(np.sqrt(pi) * (np.sqrt(low_au) - np.sqrt(up_au)), q_au, 3e-3)

# Fermi radii along an oblique direction, from the eigenvalues themselves.
direction = np.array([np.cos(0.4), np.sin(0.4)])
radii = [brentq(lambda k: branch_energies(*(k * direction))[b] - fermi_au,
                0.0, 3.0) for b in (0, 1)]
K_au = np.sqrt(q_au**2 + 2 * mass_au * fermi_au)
assert close(radii[0], K_au + q_au, 1e-9)
assert close(radii[1], K_au - q_au, 1e-9)

# Threshold: upper branch just empty, and the formula gives n itself.
low_0, up_0 = counted_densities(0.0)
assert up_0 == 0
assert close(low_0, q_au**2 / pi, 2e-3)
assert close(difference_formula(low_0, q_au), low_0, 3e-3)

# Below threshold the root is still real here, but the formula is wrong.
fermi_ring = -0.15
low_r, up_r = counted_densities(fermi_ring)
K_ring = np.sqrt(q_au**2 + 2 * mass_au * fermi_ring)
assert up_r == 0 and 2 * pi * low_r > q_au**2
assert close(low_r, ((q_au + K_ring)**2 - (q_au - K_ring)**2) / (4 * pi), 3e-3)
formula_ring = difference_formula(low_r, q_au)
assert abs(formula_ring / low_r - 1) > 0.1

# ---------- Device example, nm and eV; rough values for AlGaN/GaN ----------
mass = 0.2                 # electron masses
n = 0.1                    # nm^-2
alpha = 6e-4               # eV nm
gamma = 3e-4               # eV nm^3, cubic spin-orbit coefficient
gap = 3.4                  # eV
permittivity = 9.5         # relative
breakdown = 3.3            # MV/cm
mobility_warm, mobility_cold = 1500.0, 20000.0   # cm^2/(V s)
temperature = 300.0        # K

hbar2_over_m = const.hbar**2 / (mass * const.m_e * const.e) * 1e18  # eV nm^2
c = hbar2_over_m / 2
q = alpha / hbar2_over_m
K = np.sqrt(2 * pi * n - q**2)
delta = difference_formula(n, q)
fermi = hbar2_over_m * (pi * n - q**2)
threshold = q**2 / pi
assert n > threshold


def solve_gas(kinetic, spin):
    """Fermi energy and radii (lower, upper) that give the total density n."""
    def fermi_radii(energy):
        return [brentq(lambda k: kinetic(k) + s * spin(k) - energy,
                       0.0, 3.0, xtol=1e-14) for s in (-1, 1)]

    def excess(energy):
        return sum(k**2 for k in fermi_radii(energy)) / (4 * pi) - n
    energy = brentq(excess, 1e-3, 0.4, xtol=1e-14)
    return energy, np.array(fermi_radii(energy))


def parabola(k):
    return c * k**2


def linear_spin(k):
    return alpha * k


fermi_num, radii_num = solve_gas(parabola, linear_spin)
dens_num = radii_num**2 / (4 * pi)
assert close(fermi_num, fermi, 1e-8)
assert close(dens_num[0] - dens_num[1], delta, 1e-7)
weak_ratio = q * np.sqrt(2 / (pi * n))
assert close((dens_num[0] - dens_num[1]) / n, weak_ratio, 1e-5)

# Cubic spin-orbit term: alpha is replaced by alpha - gamma k^2.
_, radii_cubic = solve_gas(parabola, lambda k: alpha * k - gamma * k**3)
delta_cubic = (radii_cubic[0]**2 - radii_cubic[1]**2) / (4 * pi)
assert close(delta_cubic / delta, 1 - gamma * 2 * pi * n / alpha, 1e-3)

# Nonparabolic band: E(1 + E/gap) = c k^2, with in-plane motion only.
# The kinetic energy of confinement, left out here, makes the change larger.
_, radii_np = solve_gas(
    lambda k: gap / 2 * (np.sqrt(1 + 4 * c * k**2 / gap) - 1), linear_spin)
delta_np = (radii_np[0]**2 - radii_np[1]**2) / (4 * pi)
energy_np = gap / 2 * (np.sqrt(1 + 4 * c * 2 * pi * n / gap) - 1)
assert close(delta_np / delta, 1 + 2 * energy_np / gap, 1e-3)

# Finite temperature, by radial quadrature with Fermi factors.
k_grid = np.linspace(0.0, 3.0, 60001)
k_step = k_grid[1] - k_grid[0]


def thermal_densities(mu, kelvin):
    kt = const.k * kelvin / const.e
    return np.array([np.sum(k_grid * expit(
        (mu - parabola(k_grid) - s * linear_spin(k_grid)) / kt))
        * k_step / (2 * pi) for s in (-1, 1)])


def thermal_change(kelvin):
    mu = brentq(lambda x: thermal_densities(x, kelvin).sum() - n,
                0.0, 0.4, xtol=1e-13)
    low, up = thermal_densities(mu, kelvin)
    return (low - up) / delta - 1


kt_room = const.k * temperature / const.e
change_room = thermal_change(temperature)
kt_100 = const.k * 100.0 / const.e
# The leading low-temperature term; higher orders are a few percent of it.
assert close(thermal_change(100.0), -pi**2 / 24 * (kt_100 / fermi)**2, 0.06)

# Spin splitting at the mean Fermi radius against lifetime broadening.
splitting = 2 * alpha * K


def broadening(mobility):
    return const.hbar / (mass * const.m_e * mobility * 1e-4)   # eV


# Second subband: triangular well with half of the interface field at all depths.
# This overstates the spacing, because the real field decays with depth.
# A self-consistent Hartree well gives about 0.10 eV at 10 K and 0.12 eV at 300 K,
# with about 9 % of the electrons in the second subband at either temperature.
# Exchange and correlation lower that share. One subband is thus an approximation.
field = const.e * n * 1e18 / (permittivity * const.epsilon_0) * 1e-9  # V/nm
mean_field = field / 2
airy = -ai_zeros(2)[0]
well_levels = (c * mean_field**2)**(1 / 3) * airy
h_z = 0.01
z = h_z * np.arange(1, 2500)
fd_levels = eigh_tridiagonal(2 * c / h_z**2 + mean_field * z,
                             np.full(z.size - 1, -c / h_z**2),
                             select='i', select_range=(0, 1))[0]
assert np.allclose(fd_levels, well_levels, rtol=1e-3)
spacing = well_levels[1] - well_levels[0]
assert spacing > fermi      # triangular well only: second subband empty at 0 K
mu_two = brentq(lambda x: thermal_densities(x, temperature).sum()
                + thermal_densities(x - spacing, temperature).sum() - n,
                0.0, 0.4)
second = thermal_densities(mu_two - spacing, temperature).sum()

bohr = const.physical_constants['Bohr radius'][0] * 1e9
r_s = mass / (permittivity * bohr * np.sqrt(pi * n))

print("STRONG-COUPLING TEST (atomic units)")
print(f"mass, alpha: {mass_au:.1f}, {alpha_au:.1f}")
print(f"Fermi energy above threshold: {fermi_au:.2f}")
print(f"counted lower, upper density: {low_au:.5f}, {up_au:.5f}")
print(f"counted difference: {low_au - up_au:.5f}")
print(f"difference from formula: {difference_formula(n_au, q_au):.5f}")
print(f"threshold density, counted: {low_0:.5f}")
print(f"threshold density, q^2/pi: {q_au**2 / pi:.5f}")
print(f"Fermi energy below threshold: {fermi_ring:.2f}")
print(f"counted difference there: {low_r - up_r:.5f}")
print(f"formula there (not valid): {formula_ring:.5f}")
print("DEVICE EXAMPLE, inputs (rough values)")
print(f"effective mass: {mass:.2f} electron masses")
print(f"total density n: {n:.2f} nm^-2")
print(f"Rashba coefficient alpha: {alpha:.1e} eV nm")
print("DEVICE EXAMPLE, results")
print(f"hbar^2/m: {hbar2_over_m:.5f} eV nm^2")
print(f"q = m alpha/hbar^2: {q:.4e} nm^-1")
print(f"mean Fermi radius K: {K:.5f} nm^-1")
print(f"Fermi radius, lower branch: {radii_num[0]:.5f} nm^-1")
print(f"Fermi radius, upper branch: {radii_num[1]:.5f} nm^-1")
print(f"Fermi energy: {fermi:.5f} eV")
print(f"density, lower branch: {dens_num[0]:.6f} nm^-2")
print(f"density, upper branch: {dens_num[1]:.6f} nm^-2")
print(f"density difference, formula: {delta:.4e} nm^-2")
print(f"difference, numerical: {dens_num[0] - dens_num[1]:.4e} nm^-2")
print(f"density difference: {delta * 1e14:.3e} cm^-2")
print(f"difference / total: {100 * delta / n:.3f} %")
print(f"threshold density: {threshold:.3e} nm^-2")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"cubic coefficient gamma: {gamma:.1e} eV nm^3")
print(f"change by cubic term: {100 * (delta_cubic / delta - 1):.1f} %")
print(f"band gap: {gap:.1f} eV")
print(f"change by in-plane nonparabolicity: {100 * (delta_np / delta - 1):.1f} %")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy: {kt_room:.5f} eV")
print(f"change by temperature: {100 * change_room:.2f} %")
print(f"spin splitting 2 alpha K: {splitting:.3e} eV")
print(f"mobility, warm: {mobility_warm:.0f} cm^2/(V s)")
print(f"broadening, warm: {broadening(mobility_warm):.3e} eV")
print(f"mobility, cold: {mobility_cold:.0f} cm^2/(V s)")
print(f"broadening, cold: {broadening(mobility_cold):.3e} eV")
print(f"relative permittivity: {permittivity:.1f}")
print(f"interface field: {10 * field:.2f} MV/cm")
print(f"breakdown field: {breakdown:.1f} MV/cm")
print(f"interface / breakdown field: {10 * field / breakdown:.2f}")
print(f"subband spacing, triangular well: {spacing:.3f} eV")
print(f"second-subband density, triangular well, warm: {second:.2e} nm^-2")
print(f"second-subband share, triangular well, warm: {100 * second / n:.2f} %")
print(f"interaction parameter r_s: {r_s:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
STRONG-COUPLING TEST (atomic units)
mass, alpha: 1.0, 0.7
Fermi energy above threshold: 0.30
counted lower, upper density: 0.24205, 0.00942
counted difference: 0.23263
difference from formula: 0.23263
threshold density, counted: 0.15597
threshold density, q^2/pi: 0.15597
Fermi energy below threshold: -0.15
counted difference there: 0.09713
formula there (not valid): 0.07727
DEVICE EXAMPLE, inputs (rough values)
effective mass: 0.20 electron masses
total density n: 0.10 nm^-2
Rashba coefficient alpha: 6.0e-04 eV nm
DEVICE EXAMPLE, results
hbar^2/m: 0.38100 eV nm^2
q = m alpha/hbar^2: 1.5748e-03 nm^-1
mean Fermi radius K: 0.79266 nm^-1
Fermi radius, lower branch: 0.79424 nm^-1
Fermi radius, upper branch: 0.79109 nm^-1
Fermi energy: 0.11969 eV
density, lower branch: 0.050199 nm^-2
density, upper branch: 0.049801 nm^-2
density difference, formula: 3.9734e-04 nm^-2
difference, numerical: 3.9734e-04 nm^-2
density difference: 3.973e+10 cm^-2
difference / total: 0.397 %
threshold density: 7.894e-07 nm^-2
NEGLECTED EFFECTS (rough inputs)
cubic coefficient gamma: 3.0e-04 eV nm^3
change by cubic term: -31.4 %
band gap: 3.4 eV
change by in-plane nonparabolicity: 6.8 %
temperature of use: 300 K
thermal energy: 0.02585 eV
change by temperature: -2.45 %
spin splitting 2 alpha K: 9.512e-04 eV
mobility, warm: 1500 cm^2/(V s)
broadening, warm: 3.859e-03 eV
mobility, cold: 20000 cm^2/(V s)
broadening, cold: 2.894e-04 eV
relative permittivity: 9.5
interface field: 1.90 MV/cm
breakdown field: 3.3 MV/cm
interface / breakdown field: 0.58
subband spacing, triangular well: 0.210 eV
second-subband density, triangular well, warm: 6.23e-04 nm^-2
second-subband share, triangular well, warm: 0.62 %
interaction parameter r_s: 0.71
ALL CHECKS PASSED
```
